# Why cavity walls can hold copper in silicon below silicide solubility: verification in Python

```python
"""
Result under test: at fixed temperature, bulk copper silicide pins dissolved Cu
in silicon at C_eq, whereas cavity walls obeying a Langmuir isotherm hold it at
    C = K * theta / (1 - theta),
which is below C_eq exactly while theta < theta_star = 1/(1 + K/C_eq).

Symbols: theta = occupied fraction of wall sites; K = dissolved concentration
at half coverage; C_eq = concentration in equilibrium with bulk silicide;
h_wall, h_sil = enthalpy (eV) to move a Cu atom from wall or silicide into
solution; sigma = excess entropy of dissolved Cu in units of k.
Internal units: cm, s, eV, K. Doses are atoms per cm^2 of wafer.
Material parameters are rough typical values for Cu in silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, xlogy

k_ev = const.k / const.e


def equilibrium(dose, sites, half, limit, depth):
    """Derived law: dissolved concentration, coverage, silicide dose."""
    b = half * depth + sites - dose
    root = np.sqrt(b * b + 4 * depth * half * dose)
    free = 2 * half * dose / (b + root) if b > 0 else (root - b) / (2 * depth)
    if free <= limit:
        return free, free / (free + half), 0.0
    cover = limit / (limit + half)
    return limit, cover, dose - limit * depth - sites * cover


# ---- Test 1: explicit canonical sum over all distributions of Cu atoms ----
def log_binomial(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def canonical_means(atoms, wall_sites, solution_sites, bind_wall, bind_sil):
    """Mean numbers dissolved, on walls, in silicide; energies in kT."""
    wall = np.arange(min(wall_sites, atoms) + 1)[:, None]
    sil = np.arange(atoms + 1)[None, :]
    free = atoms - wall - sil
    allowed = free >= 0
    safe = np.where(allowed, free, 0)
    logw = (log_binomial(wall_sites, wall) + log_binomial(solution_sites, safe)
            + wall * bind_wall + sil * bind_sil)
    logw = np.where(allowed, logw, -np.inf)
    weight = np.exp(logw - logw.max())
    weight /= weight.sum()
    return (weight * safe).sum(), (weight * wall).sum(), (weight * sil).sum()


lattice_sites = 2_000_000
toy_limit = lattice_sites * np.exp(-8.0)
toy_rows = []
for name, atoms, walls, bind in [("silicide only", 800, 0, 10.0),
                                 ("strong walls", 600, 1000, 10.0),
                                 ("overloaded walls", 2500, 1000, 10.0),
                                 ("weak walls", 800, 1000, 7.0)]:
    counted = canonical_means(atoms, walls, lattice_sites, bind, 8.0)
    law = equilibrium(atoms, walls, lattice_sites * np.exp(-bind),
                      toy_limit, 1.0)
    # finite systems fluctuate, which shifts means by about one percent
    assert abs(counted[0] / law[0] - 1) < 0.02, (name, counted, law)
    assert abs(counted[1] - walls * law[1]) < 0.02 * max(walls, 1)
    toy_rows.append((name, atoms, counted[0], law[0]))
assert toy_rows[3][2] < 0.9 * toy_rows[0][2]

# ---- Worked example: parameters ----
temperature = 973.0
kt = k_ev * temperature
h_sil, h_wall, sigma = 1.5, 2.2, 2.4
lattice = const.value("lattice parameter of silicon") * 100
site_density = 8 / lattice**3
face_density = 4 / (np.sqrt(3) * lattice**2)
thickness = 0.05
radius, layer, cavity_density = 10e-7, 200e-7, 1e16
wall_area = cavity_density * layer * 4 * np.pi * radius**2
void_fraction = cavity_density * 4 * np.pi * radius**3 / 3
sites = face_density * wall_area
dose = 1e15


def reference_concentration(enthalpy, temp):
    return site_density * np.exp(sigma - enthalpy / (k_ev * temp))


c_eq = reference_concentration(h_sil, temperature)
half = reference_concentration(h_wall, temperature)
theta_star = 1 / (1 + np.exp(-(h_wall - h_sil) / kt))
threshold = c_eq * thickness + theta_star * sites
without = equilibrium(dose, 0.0, half, c_eq, thickness)
with_walls = equilibrium(dose, sites, half, c_eq, thickness)

# ---- Test 2: direct minimization of the free energy, doses in 1e15 cm^-2 ----
unit = 1e15


def minimize_free_energy(total_dose, wall_sites, repulsion=0.0):
    """Return dissolved concentration, coverage and silicide dose."""
    total, m = total_dose / unit, wall_sites / unit
    room = site_density * thickness / unit

    def energy(log_free, sil):
        free = np.exp(log_free)
        wall = min(max(total - sil - free, 0.0), m)
        cover = wall / m
        mixing = xlogy(free, free / room) + (room - free) * np.log1p(-free / room)
        mixing += m * (xlogy(cover, cover) + xlogy(1 - cover, 1 - cover))
        return (mixing - wall * (h_wall / kt - sigma)
                - sil * (h_sil / kt - sigma)
                + m * repulsion * cover**2 / (2 * kt))

    def best_for(sil):
        available = total - sil
        low = max(available - m, available * 1e-9)
        return minimize_scalar(energy, args=(sil,), method="bounded",
                               bounds=(np.log(low), np.log(available)),
                               options={"xatol": 1e-11, "maxiter": 500})

    outer = minimize_scalar(lambda p: best_for(p).fun, method="bounded",
                            bounds=(0.0, total * (1 - 1e-6)),
                            options={"xatol": 1e-10, "maxiter": 500})
    free = np.exp(best_for(outer.x).x)
    return (free * unit / thickness, (total - outer.x - free) / m,
            outer.x * unit)


high_dose = 4e15
for trial in (dose, high_dose):
    found = minimize_free_energy(trial, sites)
    law = equilibrium(trial, sites, half, c_eq, thickness)
    assert abs(found[0] / law[0] - 1) < 2e-3, (found, law)
    assert abs(found[1] - law[1]) < 1e-3
    assert abs(found[2] - law[2]) < 1e-3 * trial
below = minimize_free_energy(0.99 * threshold, sites)
above = minimize_free_energy(1.01 * threshold, sites)
assert below[2] < 1e-4 * threshold and below[0] < c_eq
assert abs(above[2] / (0.01 * threshold) - 1) < 0.02

# repulsion between wall atoms: energy of adding one atom rises by repulsion * theta
repulsion = 0.2
repelled = minimize_free_energy(dose, sites, repulsion)
repulsion_factor = np.exp(repulsion * repelled[1] / kt)
repelled_law = half * repelled[1] / (1 - repelled[1]) * repulsion_factor
assert abs(repelled[0] / repelled_law - 1) < 2e-3

# ---- Test 3: silicide on one face feeds cavities at the other face ----
diffusivity = 3e-4 * np.exp(-0.18 / kt)
nodes = 26
dx = thickness / (nodes - 1)
dt = 0.2 * dx**2 / diffusivity
volume = np.full(nodes, dx)
volume[[0, -1]] = dx / 2
amount = c_eq * volume
amount[0] += without[2]
conc = np.full(nodes, c_eq)
time, dissolved_at, clean_at = 0.0, None, None
while time < 900.0:
    flow = diffusivity * dt / dx * (conc[:-1] - conc[1:])
    amount[:-1] -= flow
    amount[1:] += flow
    conc = amount / volume
    conc[0] = min(conc[0], c_eq)
    conc[-1] = equilibrium(amount[-1], sites, half, np.inf, dx / 2)[0]
    time += dt
    if dissolved_at is None and amount[0] < c_eq * volume[0]:
        dissolved_at = time
    if clean_at is None and conc[0] < 0.01 * c_eq:
        clean_at = time
assert dissolved_at is not None and clean_at is not None
dissolve_law = thickness**2 / diffusivity * (
    without[2] / (c_eq * thickness) + 1 / 6)
assert abs(dissolved_at / dissolve_law - 1) < 0.02
assert np.max(np.abs(conc / with_walls[0] - 1)) < 2e-3

# ---- Test 4: curvature of a small silicide precipitate ----
gamma = 1.0 / const.e * 1e-18          # 1 J/m^2 expressed in eV/nm^2
atom_volume, precipitate_radius = 0.015, 10.0
count = 4 * np.pi * precipitate_radius**3 / (3 * atom_volume)


def surface_energy(n):
    return gamma * 4 * np.pi * (3 * n * atom_volume / (4 * np.pi))**(2 / 3)


curvature_ev = 2 * gamma * atom_volume / precipitate_radius
slope = (surface_energy(count + 1) - surface_energy(count - 1)) / 2
assert abs(slope / curvature_ev - 1) < 1e-5
curvature_factor = np.exp(curvature_ev / kt)

# ---- Test 5: doping effect on positively charged interstitial Cu ----
gap, acceptors = 0.9, 1e16
band_density = 2 * (2 * np.pi * const.m_e * const.k * temperature
                    / const.h**2)**1.5 * 1e-6
intrinsic = band_density * np.exp(-gap / (2 * kt))
hole_ratio = np.exp(np.arcsinh(acceptors / (2 * intrinsic)))
neutral = brentq(lambda r: intrinsic * (r - 1 / r) - acceptors, 0.5, 2.0)
assert abs(hole_ratio - neutral) < 1e-9

# ---- Remaining estimates ----
binding_error = 0.2
binding_factor = np.exp(binding_error / kt)
adverse_ratio = repelled[0] * binding_factor / c_eq
release_time = np.exp((h_wall + 0.18) / kt) / 1e13
h_weak, weak_dose = 1.4, 8e14
weak_half = reference_concentration(h_weak, temperature)
weak = equilibrium(weak_dose, sites, weak_half, c_eq, thickness)
weak_star = 1 / (1 + weak_half / c_eq)
assert weak[0] < c_eq < weak_dose / thickness
assert adverse_ratio < 1

print("Finite-system check: dissolved atoms, counted / law")
for name, atoms, counted_free, law_free in toy_rows:
    print(f"  {name}, {atoms} atoms: {counted_free:.1f} / {law_free:.1f}")
print(f"Temperature: {temperature:.0f} K; kT: {kt:.5f} eV")
print(f"Enthalpy silicide, wall: {h_sil:.1f}, {h_wall:.1f} eV")
print(f"Excess entropy: {sigma:.1f} k")
print(f"Interstitial site density: {site_density:.3e} cm^-3")
print(f"Wafer thickness: {thickness*1e4:.0f} um")
print(f"Cavity radius, layer: {radius*1e7:.0f}, {layer*1e7:.0f} nm")
print(f"Cavity density: {cavity_density:.1e} cm^-3")
print(f"Void fraction of layer: {void_fraction:.4f}")
print(f"Wall area per wafer area: {wall_area:.3f}")
print(f"Sites per wall area: {face_density:.3e} cm^-2")
print(f"Wall sites per wafer area S: {sites:.3e} cm^-2")
print(f"C_eq: {c_eq:.3e} cm^-3")
print(f"K (half coverage): {half:.3e} cm^-3")
print(f"K/C_eq: {half/c_eq:.3e}")
print(f"1 - theta_star: {1-theta_star:.3e}")
print(f"Dissolved dose at C_eq: {c_eq*thickness:.3e} cm^-2")
print(f"Threshold dose: {threshold:.3e} cm^-2")
print(f"Example dose: {dose:.1e} cm^-2")
print(f"No walls: C {without[0]:.3e} cm^-3")
print(f"No walls: silicide dose {without[2]:.3e} cm^-2")
print(f"Walls: C {with_walls[0]:.3e} cm^-3, theta {with_walls[1]:.4f}")
print(f"Walls: C/C_eq {with_walls[0]/c_eq:.3e}")
print(f"Walls: reduction factor {c_eq/with_walls[0]:.0f}")
print("Dose (cm^-2), C (cm^-3), theta, silicide (cm^-2), with walls")
for trial in (3e14, 1.9e15, high_dose):
    c, cover, sil = equilibrium(trial, sites, half, c_eq, thickness)
    print(f"  {trial:.1e}, {c:.3e}, {cover:.4f}, {sil:.3e}")
print("T (K), C_eq, C without walls, C with walls (cm^-3), dose 1e15; last row extrapolated above the Cu-Si eutectic")
for temp in (773.0, 973.0, 1173.0):
    lim = reference_concentration(h_sil, temp)
    hf = reference_concentration(h_wall, temp)
    bare = equilibrium(dose, 0.0, hf, lim, thickness)[0]
    trapped = equilibrium(dose, sites, hf, lim, thickness)[0]
    print(f"  {temp:.0f}, {lim:.2e}, {bare:.2e}, {trapped:.2e}")
print(f"Weak wall {h_weak:.1f} eV: theta_star {weak_star:.3f}")
print(f"Weak wall, dose {weak_dose:.1e} cm^-2: C/C_eq {weak[0]/c_eq:.3f}")
print(f"Cu diffusivity: {diffusivity:.3e} cm^2/s")
print(f"Silicide gone, simulation / law: {dissolved_at:.1f} / {dissolve_law:.1f} s")
print(f"Far face below 1% of C_eq after: {clean_at:.1f} s")
print(f"Wall release time, 1e13 /s attempts: {release_time:.2f} s")
print(f"Binding error {binding_error:.1f} eV: factor {binding_factor:.1f} in C")
print(f"Repulsion {repulsion:.1f} eV: factor {repulsion_factor:.2f} in C")
print(f"Both adverse: C/C_eq {adverse_ratio:.3e}")
print(f"Interface energy 1 J/m^2, Cu volume {atom_volume:.3f} nm^3")
print(f"Precipitate radius {precipitate_radius:.0f} nm: C/C_eq {curvature_factor:.3f}")
print(f"Intrinsic carriers, free-electron masses, gap {gap:.1f} eV: {intrinsic:.2e} cm^-3")
print(f"Acceptors {acceptors:.0e} cm^-3: Cu+ factor {hole_ratio:.4f}")
print("success")
```

Printed output:

```
Finite-system check: dissolved atoms, counted / law
  silicide only, 800 atoms: 670.7 / 670.9
  strong walls, 600 atoms: 93.1 / 93.3
  overloaded walls, 2500 atoms: 670.7 / 670.9
  weak walls, 800 atoms: 560.1 / 563.8
Temperature: 973 K; kT: 0.08385 eV
Enthalpy silicide, wall: 1.5, 2.2 eV
Excess entropy: 2.4 k
Interstitial site density: 4.994e+22 cm^-3
Wafer thickness: 500 um
Cavity radius, layer: 10, 200 nm
Cavity density: 1.0e+16 cm^-3
Void fraction of layer: 0.0419
Wall area per wafer area: 2.513
Sites per wall area: 7.830e+14 cm^-2
Wall sites per wafer area S: 1.968e+15 cm^-2
C_eq: 9.361e+15 cm^-3
K (half coverage): 2.216e+12 cm^-3
K/C_eq: 2.367e-04
1 - theta_star: 2.367e-04
Dissolved dose at C_eq: 4.680e+14 cm^-2
Threshold dose: 2.435e+15 cm^-2
Example dose: 1.0e+15 cm^-2
No walls: C 9.361e+15 cm^-3
No walls: silicide dose 5.320e+14 cm^-2
Walls: C 2.289e+12 cm^-3, theta 0.5081
Walls: C/C_eq 2.446e-04
Walls: reduction factor 4089
Dose (cm^-2), C (cm^-3), theta, silicide (cm^-2), with walls
  3.0e+14, 3.986e+11, 0.1524, 0.000e+00
  1.9e+15, 5.942e+13, 0.9640, 0.000e+00
  4.0e+15, 9.361e+15, 0.9998, 1.565e+15
T (K), C_eq, C without walls, C with walls (cm^-3), dose 1e15; last row extrapolated above the Cu-Si eutectic
  773, 9.14e+13, 9.14e+13, 2.58e+09
  973, 9.36e+15, 9.36e+15, 2.29e+12
  1173, 1.98e+17, 2.00e+16, 1.97e+14
Weak wall 1.4 eV: theta_star 0.233
Weak wall, dose 8.0e+14 cm^-2: C/C_eq 0.848
Cu diffusivity: 3.506e-05 cm^2/s
Silicide gone, simulation / law: 93.0 / 92.9 s
Far face below 1% of C_eq after: 220.7 s
Wall release time, 1e13 /s attempts: 0.21 s
Binding error 0.2 eV: factor 10.9 in C
Repulsion 0.2 eV: factor 3.36 in C
Both adverse: C/C_eq 8.919e-03
Interface energy 1 J/m^2, Cu volume 0.015 nm^3
Precipitate radius 10 nm: C/C_eq 1.250
Intrinsic carriers, free-electron masses, gap 0.9 eV: 6.84e+17 cm^-3
Acceptors 1e+16 cm^-3: Cu+ factor 1.0073
success
```
